# Polarization Reversal from Symmetry Filtering and an Opposing Magnetic Barrier: a numerical check

```python
"""
Result under test: symmetry filtering and an opposing magnetic barrier give
    P(d) = -tanh(gamma*(d-dstar)),
    dstar = (log(R) + 2*delta*a)/(2*gamma).
a, d: spacer and magnetic-barrier thicknesses; P > 0: electrode majority.
delta: Delta5 minus Delta1 decay constant in the spacer.
gamma: majority Delta1 minus minority Delta5 decay constant in the magnet.
R: majority/minority interface-prefactor ratio, including two Delta5 states.
Inputs are in eV and nm; wave numbers are evaluated in atomic units.
Parameters are round model values, not computed properties of a material.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
KB = const.k / const.e

SPACER = 0.8
SPLITTING = 0.5
OFFSET = 0.1
SPACER_HEIGHT = 1.0
SPACER_OFFSET = 1.0
MAGNET_HEIGHT = 1.0
LEAD_KINETIC = {1: 4.0, 5: 1.0}
COLLECTOR_KINETIC = {1: 5.0, 5: 2.0}
TEMPERATURE = 4.2
WARM_TEMPERATURE = 40.0
CURIE = 69.0


def wave_number(energy, mass=1.0):
    return np.sqrt(2 * mass * energy / HARTREE)


def channel(symmetry, spin, splitting=SPLITTING, offset=OFFSET):
    """Energies: lead kinetic, spacer height, magnet height, collector."""
    odd = symmetry == 5
    return (LEAD_KINETIC[symmetry],
            SPACER_HEIGHT + SPACER_OFFSET * odd,
            MAGNET_HEIGHT + offset * odd + spin * splitting / 2,
            COLLECTOR_KINETIC[symmetry])


def left_values(ch, a, d, shift=0.0, ms=1.0, mm=1.0):
    """Carry a unit outgoing collector wave back to the electrode."""
    lead, spacer, magnet, collector = ch
    psi = 1.0 + 0j
    flux_slope = 1j * wave_number(collector + shift)
    for height, length, mass in ((magnet, d, mm), (spacer, a, ms)):
        kappa = wave_number(height - shift, mass)
        phase = kappa * length / BOHR
        psi, flux_slope = (
            np.cosh(phase) * psi
            - mass / kappa * np.sinh(phase) * flux_slope,
            -kappa / mass * np.sinh(phase) * psi
            + np.cosh(phase) * flux_slope)
    return psi, flux_slope


def transmission(ch, a, d, shift=0.0, ms=1.0, mm=1.0):
    psi, slope = left_values(ch, a, d, shift, ms, mm)
    k = wave_number(ch[0] + shift)
    q = wave_number(ch[3] + shift)
    incoming = (psi + slope / (1j * k)) / 2
    return q / k / np.abs(incoming)**2


def prefactor(ch, ms=1.0, mm=1.0):
    k, q = wave_number(ch[0]), wave_number(ch[3])
    va = wave_number(ch[1], ms) / ms
    vb = wave_number(ch[2], mm) / mm
    return (64 * k * q * va**2 * vb**2
            / ((k**2 + va**2) * (va + vb)**2 * (vb**2 + q**2)))


def analytic(a=SPACER, splitting=SPLITTING, offset=OFFSET, ms=1.0, mm=1.0):
    maj = channel(1, 1, splitting, offset)
    minority = channel(5, -1, splitting, offset)
    delta = (wave_number(minority[1], ms) - wave_number(maj[1], ms)) / BOHR
    gamma = (wave_number(maj[2], mm) - wave_number(minority[2], mm)) / BOHR
    ratio = prefactor(maj, ms, mm) / (2 * prefactor(minority, ms, mm))
    crossing = (np.log(ratio) + 2 * delta * a) / (2 * gamma)
    return crossing, delta, gamma, ratio


def log_ratio(d, a=SPACER, splitting=SPLITTING, offset=OFFSET,
              shifts=0.0, weights=1.0, ms=1.0, mm=1.0,
              extra=False, orientation=1):
    def current(symmetry, spin):
        ch = channel(symmetry, spin * orientation, splitting, offset)
        return np.sum(weights * transmission(ch, a, d, shifts, ms, mm))
    majority = current(1, 1)
    if extra:
        majority += 2 * current(5, 1)
    return np.log(majority / (2 * current(5, -1)))


def numerical_crossing(**options):
    return brentq(lambda d: log_ratio(d, **options), 0.2, 20.0, xtol=1e-11)


# Full transmission against direct integration of the Schrodinger equation.
for ch in (channel(1, 1), channel(5, -1)):
    k, q = wave_number(ch[0]), wave_number(ch[3])
    state = np.array([1.0 + 0j, 1j * q])
    for height, length in ((ch[2], 1.1), (ch[1], SPACER)):
        solution = solve_ivp(
            lambda z, y: [y[1], 2 * height / HARTREE * y[0]],
            (length / BOHR, 0), state, rtol=1e-9, atol=1e-11)
        assert solution.success
        state = solution.y[:, -1]
    direct = q / k / abs((state[0] + state[1] / (1j * k)) / 2)**2
    assert np.isclose(direct, transmission(ch, SPACER, 1.1), rtol=2e-6)

# The multiple-reflection formula is tested also for thin layers.
for ch in (channel(1, 1), channel(5, -1)):
    k, ka, kb, q = [wave_number(x) for x in ch]
    for a, d in ((0.08, 0.12), (0.4, 0.7)):
        ea, eb = np.exp(-2 * ka * a / BOHR), np.exp(-2 * kb * d / BOHR)
        rho = (ka - kb) / (ka + kb)
        rl = (ka + 1j * k) / (ka - 1j * k)
        rr = (kb + 1j * q) / (kb - 1j * q)
        denominator = 1 - rl * rho * ea + rho * rr * eb - rl * rr * ea * eb
        formula = prefactor(ch) * ea * eb / abs(denominator)**2
        assert np.isclose(formula, transmission(ch, a, d), rtol=1e-10)

# Lateral modes of a square cell: symmetry, degeneracy and forbidden coupling.
orders = [(i, j) for i in range(-2, 3) for j in range(-2, 3)]


def lateral_potential(strength, diagonal, displacement=0.0):
    matrix = np.zeros((len(orders), len(orders)), dtype=complex)
    for i, left in enumerate(orders):
        for j, right in enumerate(orders):
            dx, dy = left[0] - right[0], left[1] - right[1]
            if abs(dx) + abs(dy) == 1:
                matrix[i, j] = strength / 2
            elif abs(dx) == abs(dy) == 1:
                matrix[i, j] = diagonal / 4
            matrix[i, j] *= np.exp(1j * dx * displacement)
    return matrix


lateral = np.diag([i*i + j*j for i, j in orders])
lateral = lateral + lateral_potential(-0.4, 0.1).real
levels, modes = np.linalg.eigh(lateral)
odd = [i for i in range(len(levels)) if modes[:, i] @ modes[::-1, i] < -0.9]
pair = odd[:2]
assert np.isclose(levels[pair[0]], levels[pair[1]], atol=1e-10)
assert levels[pair[0]] > levels[0]
symmetric = modes[:, pair].T @ lateral_potential(-0.7, 0.3) @ modes[:, 0]
broken = modes[:, pair].T @ lateral_potential(-0.7, 0.3, 0.3) @ modes[:, 0]
forbidden, allowed = np.linalg.norm(symmetric), np.linalg.norm(broken)
assert forbidden < 1e-10 and allowed > 0.01

# Crossing, polarization at three thicknesses and spacer dependence.
dstar, delta, gamma, ratio = analytic()
numeric = numerical_crossing()
assert gamma > 0 and dstar > 0.6
assert abs(dstar - numeric) < 2e-4
samples = dstar + np.array([-0.5, 0.0, 0.5])
polarizations = np.array([np.tanh(log_ratio(d) / 2) for d in samples])
assert np.allclose(polarizations, -np.tanh(gamma*(samples-dstar)), atol=2e-3)
slope = (numerical_crossing(a=1.0) - numeric) / (1.0 - SPACER)
assert np.isclose(slope, delta / gamma, rtol=2e-3)

# Full transmission: sign of P for d from 0.5 to 6 nm only, and the crossing
# near the offset limit. The minimum spacer below is a thick-layer estimate.
grid = np.linspace(0.5, 6.0, 56)
assert all(log_ratio(d, offset=0.6) > 0 for d in grid)
assert all(log_ratio(d, orientation=-1) > 0 for d in grid)
assert all(log_ratio(d, a=0.1) < 0 for d in grid)
near_limit = numerical_crossing(offset=0.45)
assert near_limit > 3 * numeric
assert np.isclose(near_limit, analytic(offset=0.45)[0], rtol=2e-3)
min_spacer = -np.log(ratio) / (2 * delta)

# Effects of omitted channels, oblique incidence and thermal spread.
extra_crossing = numerical_crossing(extra=True)
parallel = np.linspace(0, 0.99, 500)
weights = np.ones_like(parallel)
weights[[0, -1]] = 0.5
weights *= parallel[1] - parallel[0]
oblique_crossing = numerical_crossing(shifts=-parallel, weights=weights)
x = np.linspace(-14, 14, 561)
thermal_weights = 1 / (4 * np.cosh(x / 2)**2)
thermal_crossing = numerical_crossing(
    shifts=KB * TEMPERATURE * x, weights=thermal_weights)


def magnetization(temperature):
    """Mean-field order for spin 7/2 by explicit sum over its levels."""
    spin = 3.5
    m_values = np.arange(-spin, spin + 1)
    order = 1.0
    for _ in range(1000):
        exponent = 3 * CURIE * order * m_values / ((spin + 1) * temperature)
        populations = np.exp(exponent - exponent.max())
        order = populations @ m_values / populations.sum() / spin
    return order


assert magnetization(75.0) < 1e-5 and magnetization(60.0) > 0.2
cold_order = magnetization(TEMPERATURE)
warm_order = magnetization(WARM_TEMPERATURE)
warm_crossing = numerical_crossing(splitting=SPLITTING * warm_order)
lower_crossing = numerical_crossing(shifts=0.1)
light_both = numerical_crossing(ms=0.5, mm=0.5)
light_spacer = numerical_crossing(ms=0.5)
for result, options in ((light_both, {"ms": 0.5, "mm": 0.5}),
                        (light_spacer, {"ms": 0.5})):
    assert abs(result - analytic(**options)[0]) < 2e-3

# Misalignment estimate against a coupled two-spin boundary-value problem.
angle = np.deg2rad(10.0)
c, s = np.cos(angle / 2), np.sin(angle / 2)
high, low = channel(1, 1), channel(1, -1)
uh, vh = left_values(high, SPACER, numeric)
ul, vl = left_values(low, SPACER, numeric)
k, q = wave_number(high[0]), wave_number(high[3])
evanescent = wave_number(1.0)
boundary = np.array([
    [c * (uh + vh/(1j*k))/2, s * (ul + vl/(1j*k))/2],
    [-s * (vh - evanescent*uh), c * (vl - evanescent*ul)]])
scale = np.abs(boundary).max(axis=1)
outgoing = np.linalg.solve(boundary / scale[:, None],
                           np.array([1.0, 0.0]) / scale)
spinor_flux = q / k * np.abs(outgoing)**2
estimate = [c*c*transmission(high, SPACER, numeric),
            s*s*transmission(low, SPACER, numeric)]
assert np.allclose(spinor_flux, estimate, rtol=3e-3, atol=0)


# Polarization along the magnet's axis only: where it vanishes, a transverse
# polarization remains, so the spin preferences do not cancel.
def misaligned_log_ratio(d):
    t1h = transmission(channel(1, 1), SPACER, d)
    t1l = transmission(channel(1, -1), SPACER, d)
    t5h = 2 * transmission(channel(5, 1), SPACER, d)
    t5l = 2 * transmission(channel(5, -1), SPACER, d)
    return np.log((c*c*t1h + s*s*t5h) / (c*c*t5l + s*s*t1l))


misaligned_crossing = brentq(misaligned_log_ratio, 0.2, 10)

# Resistance-area product in the free in-plane-mass estimate.
integral = sum(
    degeneracy * np.sum(weights * transmission(
        channel(symmetry, spin), SPACER, numeric, -parallel))
    for symmetry, spin, degeneracy in ((1, 1, 1), (5, -1, 2)))
conductance_area = (const.e**2 / const.h * integral / HARTREE
                    / (2*np.pi) / (BOHR*1e-3)**2)

maj, minority = channel(1, 1), channel(5, -1)
print(f"spacer thickness: {SPACER:.2f} nm")
print(f"exchange splitting: {SPLITTING:.2f} eV")
print(f"magnet symmetry offset: {OFFSET:.2f} eV")
print(f"mean magnet height for Delta1: {MAGNET_HEIGHT:.2f} eV")
for name, ch in (("majority Delta1", maj), ("minority Delta5", minority)):
    print(f"{name} lead kinetic energy: {ch[0]:.2f} eV")
    print(f"{name} spacer height: {ch[1]:.2f} eV")
    print(f"{name} magnet height: {ch[2]:.2f} eV")
    print(f"{name} collector kinetic energy: {ch[3]:.2f} eV")
    print(f"{name} spacer decay: {wave_number(ch[1])/BOHR:.4f} nm^-1")
    print(f"{name} magnet decay: {wave_number(ch[2])/BOHR:.4f} nm^-1")
    print(f"{name} prefactor per state: {prefactor(ch):.4f}")
print(f"delta: {delta:.4f} nm^-1")
print(f"gamma: {gamma:.4f} nm^-1")
print(f"R including degeneracy: {ratio:.4f}")
print(f"log R: {np.log(ratio):.4f}")
print(f"spacer term 2*delta*a: {2*delta*SPACER:.4f}")
print(f"crossing from formula: {dstar:.4f} nm")
print(f"crossing from full transmission: {numeric:.4f} nm")
print(f"crossing from formula: {10*dstar:.3f} angstrom")
print(f"slope of crossing with spacer: {slope:.4f}")
print(f"minimum spacer from formula: {min_spacer:.4f} nm")
for d, p in zip(samples, polarizations):
    print(f"polarization at d = {d:.4f} nm: {p:+.4f}")
print(f"majority transmission at crossing: "
      f"{transmission(maj, SPACER, numeric):.3e}")
print(f"resistance-area estimate at normal-incidence crossing: {1/conductance_area:.2e} ohm um^2")
print(f"crossing with majority Delta5: {extra_crossing:.4f} nm")
print(f"crossing with oblique incidence: {oblique_crossing:.4f} nm")
print(f"thermal shift at {TEMPERATURE:.1f} K: "
      f"{thermal_crossing-numeric:.2e} nm")
print(f"mean-field order at {TEMPERATURE:.1f} K: {cold_order:.4f}")
print(f"mean-field order at {WARM_TEMPERATURE:.0f} K: {warm_order:.4f}")
print(f"crossing at {WARM_TEMPERATURE:.0f} K: {warm_crossing:.4f} nm")
print(f"crossing, energy raised 0.1 eV: {lower_crossing:.4f} nm")
print(f"crossing, both barrier masses 0.5 m_e: {light_both:.4f} nm")
print(f"crossing, spacer mass 0.5 m_e: {light_spacer:.4f} nm")
print(f"zero of magnet-axis component, 10 degree tilt: {misaligned_crossing:.4f} nm")
for offset in (0.0, 0.2, 0.3, 0.45):
    print(f"crossing for offset {offset:.2f} eV: "
          f"{numerical_crossing(offset=offset):.4f} nm")
print(f"Curie temperature input: {CURIE:.0f} K")
print("all assertions hold")
```

Output:

```
spacer thickness: 0.80 nm
exchange splitting: 0.50 eV
magnet symmetry offset: 0.10 eV
mean magnet height for Delta1: 1.00 eV
majority Delta1 lead kinetic energy: 4.00 eV
majority Delta1 spacer height: 1.00 eV
majority Delta1 magnet height: 1.25 eV
majority Delta1 collector kinetic energy: 5.00 eV
majority Delta1 spacer decay: 5.1232 nm^-1
majority Delta1 magnet decay: 5.7279 nm^-1
majority Delta1 prefactor per state: 2.5520
minority Delta5 lead kinetic energy: 1.00 eV
minority Delta5 spacer height: 2.00 eV
minority Delta5 magnet height: 0.85 eV
minority Delta5 collector kinetic energy: 2.00 eV
minority Delta5 spacer decay: 7.2453 nm^-1
minority Delta5 magnet decay: 4.7233 nm^-1
minority Delta5 prefactor per state: 3.2974
delta: 2.1221 nm^-1
gamma: 1.0045 nm^-1
R including degeneracy: 0.3870
log R: -0.9494
spacer term 2*delta*a: 3.3953
crossing from formula: 1.2174 nm
crossing from full transmission: 1.2174 nm
crossing from formula: 12.174 angstrom
slope of crossing with spacer: 2.1124
minimum spacer from formula: 0.2237 nm
polarization at d = 0.7174 nm: +0.4638
polarization at d = 1.2174 nm: +0.0000
polarization at d = 1.7174 nm: -0.4639
majority transmission at crossing: 6.165e-10
resistance-area estimate at normal-incidence crossing: 8.95e+07 ohm um^2
crossing with majority Delta5: 1.2441 nm
crossing with oblique incidence: 1.2514 nm
thermal shift at 4.2 K: -9.73e-07 nm
mean-field order at 4.2 K: 1.0000
mean-field order at 40 K: 0.8184
crossing at 40 K: 1.5612 nm
crossing, energy raised 0.1 eV: 1.1940 nm
crossing, both barrier masses 0.5 m_e: 1.3084 nm
crossing, spacer mass 0.5 m_e: 0.9307 nm
zero of magnet-axis component, 10 degree tilt: 1.1509 nm
crossing for offset 0.00 eV: 0.9631 nm
crossing for offset 0.20 eV: 1.6434 nm
crossing for offset 0.30 eV: 2.4975 nm
crossing for offset 0.45 eV: 10.1975 nm
Curie temperature input: 69 K
all assertions hold
```
